**Surface mode count and $T^2$ heat capacity of a free elastic sphere**

The program tests the surface term $N_S=SF\omega^2/(16\pi c_t^2)$ with $F=(3-3r+2r^2)/(1-r)$, and the heat capacity $C_S=\frac{3\zeta(3)}{4\pi}k_BSF(k_BT/\hbar c_t)^2$ that follows from it. Here $S$ is the surface area, $c_t$ and $c_l$ are the transverse and longitudinal sound speeds, and $r=(c_t/c_l)^2$. It asserts the size and sign of the scalar surface term by explicit mode sums in a cube, and it asserts $F$ for four values of $r$ both from the large-wavevector tail and from a real-frequency phase integral. The modes of a free sphere are computed from its boundary conditions, and the 20 lowest are compared with a Rayleigh–Ritz diagonalization; the largest deviation in $\omega R/c_t$ is $1.2\times10^{-5}$. A fit to the full mode list gives, for the coefficient of $(\omega R/c_t)^2$ in the mode count ($F/4$ by the formula), a value of 0.8114, against 0.8130 from the formula and 0.5744 from three scalar waves. The heat capacity summed over the modes agrees with the expansion to $6\times10^{-4}$ for $k_BTR/(\hbar c_t)$ between 2.0 and 3.3, when the terms beyond the surface term are taken from the fit as effective values, which are not the true expansion coefficients. For a radius of 10 nm at 6 K the output gives a surface term of $80.4\,k_B$ and a bulk term of $214\,k_B$, while at 0.5 K the discrete spectrum has frozen out and the expansion fails.

## Check in Python

```python
"""
Surface term of the vibrational mode count and T^2 heat capacity of a sphere.

Result under test, for the smoothed mode count N(w) of a free isotropic
elastic body of volume V, surface S:
    N(w) = V w^3 (1/cl^3 + 2/ct^3)/(6 pi^2) + S F w^2/(16 pi ct^2) + O(w)
    F    = (3 - 3 r + 2 r^2)/(1 - r),   r = (ct/cl)^2
    C_S  = kB * 3 zeta(3)/(4 pi) * S * F * (kB T/(hbar ct))^2
cl, ct: longitudinal and transverse sound speeds; w: angular frequency.
Reduced variables for a sphere of radius R:
    x = w R/ct (frequency),  t = kB T R/(hbar ct) (temperature).
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import gamma, spherical_jn, zeta

kB, hbar = const.k, const.hbar


def surface_factor(r):
    return (3 - 3*r + 2*r**2)/(1 - r)


def einstein(y):
    """Heat capacity of one oscillator in kB, y = hbar w/(kB T) > 0."""
    return (0.5*y/np.sinh(0.5*y))**2


# ---------- scalar waves in a unit cube: sign and size of the term ----------
def cube_heat(first_index, temp, n_max=75):
    n = np.arange(first_index, n_max)
    n2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
    k = np.pi*np.sqrt(n2[n2 > 0])
    return einstein(k/temp).sum()


cube_t = 8.0
cube_bulk = 2*np.pi**2/15*cube_t**3
cube_surface = 3*zeta(3)/(4*np.pi)*6*cube_t**2
cube_neumann = cube_heat(0, cube_t)
cube_dirichlet = cube_heat(1, cube_t)
cube_half_difference = 0.5*(cube_neumann - cube_dirichlet)
assert abs(cube_half_difference/cube_surface - 1) < 0.01
assert cube_neumann > cube_bulk > cube_dirichlet


# ---------- elastic half-space: two roads to the factor F ----------
def tail_coefficient(r):
    """Coefficient of y = xi^2/(ct q)^2 in the surface logarithm at large q."""
    mp.mp.dps = 40

    def surface_log(y):
        alpha, beta = mp.sqrt(1 + r*y), mp.sqrt(1 + y)
        rayleigh = (1 + beta**2)**2 - 4*alpha*beta
        return (mp.log(rayleigh/(y*mp.sqrt(alpha*beta)))
                + mp.log(beta)/2)
    y = mp.mpf('1e-8')
    return float((surface_log(y) - surface_log(y/2))/(y/2))


def rayleigh_u(r):
    """(ct/c_Rayleigh)^2 from the secular equation of the surface wave."""
    return brentq(lambda u: (2*u - 1)**2
                  - 4*u*np.sqrt((u - r)*(u - 1)), 1 + 1e-12, 20)


def phase_integral(r):
    """Integral over u of the phase below, over pi; P evanescent, S not."""
    def phase(u):
        s = np.sqrt(max((u - r)*(1 - u), 0.0))
        return np.arctan2(4*u*s, (2*u - 1)**2)
    return quad(phase, r, 1, limit=300)[0]/np.pi


c_t, c_l = 3000.0, 5500.0
ratio = (c_t/c_l)**2
for r_test in (0.1, ratio, 0.45, 0.6):
    quarter_F = surface_factor(r_test)/4
    assert abs(tail_coefficient(r_test) - quarter_F) < 1e-6
    real_road = rayleigh_u(r_test) - r_test/4 - phase_integral(r_test)
    assert abs(real_road - quarter_F) < 1e-5

F = surface_factor(ratio)
u_R = rayleigh_u(ratio)
F_rayleigh = 4*u_R
F_bulk_waves = -ratio - 4*phase_integral(ratio)
assert F_bulk_waves < 0

# ---------- exact modes of the free elastic sphere ----------
x_max, dx = 75.0, 0.005


def sign_change_roots(x, f):
    i = np.nonzero(np.sign(f[:-1])*np.sign(f[1:]) < 0)[0]
    return x[i] - f[i]*(x[i+1] - x[i])/(f[i+1] - f[i])


mode_x, mode_weight, smallest_gap = [], [], np.inf
for l in range(0, 84):
    x = np.arange(max(0.5, 0.8*l), x_max, dx)
    h = x*np.sqrt(ratio)
    L = l*(l + 1)
    psi, phi = spherical_jn(l, x), spherical_jn(l, h)
    dpsi = l*psi - x*spherical_jn(l + 1, x)      # radial derivatives at r = R
    dphi = l*phi - h*spherical_jn(l + 1, h)
    normal_P = (2*L - x**2)*phi - 4*dphi
    if l == 0:
        families = [sign_change_roots(x, normal_P)]
    else:
        shear_S = (2*L - 2 - x**2)*psi - 2*dpsi
        determinant = normal_P*shear_S - 4*L*(dpsi - psi)*(dphi - phi)
        families = [sign_change_roots(x, determinant),
                    sign_change_roots(x, dpsi - psi)]
    for roots in families:
        if len(roots) > 1:
            smallest_gap = min(smallest_gap, np.diff(roots).min())
        mode_x.extend(roots)
        mode_weight.extend([2*l + 1]*len(roots))
order = np.argsort(mode_x)
mode_x = np.array(mode_x)[order]
mode_weight = np.array(mode_weight)[order]
assert smallest_gap > 2*dx      # the scan resolves neighbouring roots


# ---------- lowest sphere modes again, from the elastic energy itself ----------
def ball_integral(p):
    """Integral of x^a y^b z^c over the unit ball, exponents on last axis."""
    even = np.all(p % 2 == 0, axis=-1)
    q = np.maximum(p, 0)
    value = np.prod(gamma((q + 1)/2), axis=-1)/gamma((q.sum(-1) + 5)/2)
    return np.where(even, value, 0.0)


degree = 8
powers = np.array([p for p in itertools.product(range(degree + 1), repeat=3)
                   if sum(p) <= degree])
pair_sum = powers[:, None, :] + powers[None, :, :]
unit = np.eye(3, dtype=int)
grad = [[np.outer(powers[:, i], powers[:, j])
         * ball_integral(pair_sum - unit[i] - unit[j])
         for j in range(3)] for i in range(3)]
lame = 1/ratio - 2              # lambda/mu, with mu = density = R = 1
laplace = grad[0][0] + grad[1][1] + grad[2][2]
stiffness = np.block([[lame*grad[i][j] + grad[j][i]
                       + (laplace if i == j else 0*laplace)
                       for j in range(3)] for i in range(3)])
mass = np.kron(np.eye(3), ball_integral(pair_sum))
scale = 1/np.sqrt(np.diag(mass))
stiffness = stiffness*np.outer(scale, scale)
mass = mass*np.outer(scale, scale)
ritz = eigh(stiffness, mass, eigvals_only=True, subset_by_index=[0, 25])
assert np.all(np.abs(ritz[:6]) < 1e-5)          # six rigid motions
ritz_x = np.sqrt(ritz[6:])
exact_low = np.repeat(mode_x[:12], mode_weight[:12])[:20]
ritz_error = np.max(np.abs(ritz_x - exact_low))
assert ritz_error < 2e-3


# ---------- bulk and surface terms read from the exact spectrum ----------
# A count b3 x^3 + b2 x^2 + b1 x + b0 gives, under the weight exp(-x^2/W^2),
# (3 sqrt(pi)/4) b3 W^3 + b2 W^2 + (sqrt(pi)/2) b1 W + b0 + a/W + ...
widths = np.linspace(6.0, 17.0, 45)
weighted = np.array([np.sum(mode_weight*np.exp(-(mode_x/W)**2))
                     for W in widths])
columns = np.stack([widths**p for p in (3, 2, 1, 0, -1)], axis=1)
coef = np.linalg.lstsq(columns, weighted, rcond=None)[0]
count_bulk_fit = coef[0]*4/(3*np.sqrt(np.pi))
count_surface_fit = coef[1]
count_bulk = 2*(2 + ratio**1.5)/(9*np.pi)
count_surface = F/4
count_scalar = (2 + ratio)/4
assert abs(count_bulk_fit/count_bulk - 1) < 0.005
assert abs(count_surface_fit/count_surface - 1) < 0.02
assert (abs(count_surface_fit - count_surface)
        < 0.2*abs(count_surface_fit - count_scalar))


# ---------- heat capacity of the exact spectrum against the expansion ----------
def exact_heat(t):
    return np.sum(mode_weight*einstein(mode_x/t))


bulk_coef = (2*np.pi**2/15)*(4*np.pi/3)*(2 + ratio**1.5)
surface_coef = 3*zeta(3)/(4*np.pi)*4*np.pi*F
linear_coef = coef[2]*2/np.sqrt(np.pi)*np.pi**2/3
constant_coef = coef[3]
inverse_coef = coef[4]/(2*np.sqrt(np.pi))
heat_deviation = 0.0
for t in np.linspace(2.0, 3.3, 14):
    expansion = (bulk_coef*t**3 + surface_coef*t**2 + linear_coef*t
                 + constant_coef + inverse_coef/t)
    heat_deviation = max(heat_deviation, abs(expansion/exact_heat(t) - 1))
assert heat_deviation < 0.005

# a plain cubic in t, and how a 1/t term with the fitted coefficient shifts it
t_fit = np.linspace(1.0, 3.3, 24)
cubic = np.polyfit(t_fit, [exact_heat(t) for t in t_fit], 3)
leak = np.polyfit(t_fit, inverse_coef/t_fit, 3)

# ---------- worked example ----------
R, spacing = 10e-9, 0.3e-9
area, volume = 4*np.pi*R**2, 4*np.pi*R**3/3
T_unit = hbar*c_t/(kB*R)
inverse_cubes = 1/c_l**3 + 2/c_t**3
debye_T = hbar/kB*(18*np.pi**2/(spacing**3*inverse_cubes))**(1/3)
per_area = kB*3*zeta(3)/(4*np.pi)*F*(kB/(hbar*c_t))**2
T_equal = T_unit*surface_coef/bulk_coef


def bulk_heat(T):
    return volume*(2*np.pi**2/15)*(kB*T/hbar)**3*inverse_cubes


def surface_heat(T):
    return per_area*area*T**2/kB


print(f"Cube, scalar waves, kT = {cube_t:.1f} hbar c/L, heat capacities in kB:")
print(f"  Neumann sum {cube_neumann:.2f}, Dirichlet sum {cube_dirichlet:.2f}")
print(f"  bulk term {cube_bulk:.2f}, surface term +/- {cube_surface:.2f}")
print(f"  half the Neumann-Dirichlet difference {cube_half_difference:.2f}")
print(f"Transverse speed c_t = {c_t:.0f} m/s, longitudinal c_l = {c_l:.0f} m/s")
print(f"r = (c_t/c_l)^2 = {ratio:.4f}")
print(f"Surface factor F = {F:.4f}; three scalar waves 2+r = {2+ratio:.4f}")
print(f"Scalar estimate / F = {(2+ratio)/F:.3f}")
print(f"Rayleigh speed / c_t = {1/np.sqrt(u_R):.4f}")
print(f"Rayleigh part of F = {F_rayleigh:.4f}; bulk waves {F_bulk_waves:.4f}")
print(f"Sphere modes found up to x = {x_max:.0f}: {mode_weight.sum()}")
print(f"Smallest root gap {smallest_gap:.4f}, scan step {dx:.4f} (x units)")
print(f"Lowest x = {mode_x[0]:.4f}, degeneracy {mode_weight[0]}")
print(f"Second x = {mode_x[1]:.4f}, degeneracy {mode_weight[1]}")
print(f"Largest Ritz deviation, 20 lowest modes: {ritz_error:.1e} (x units)")
print("Sphere mode count N = b3 x^3 + b2 x^2 + ..., x = w R/c_t:")
print(f"  b3: formula {count_bulk:.5f}, exact modes {count_bulk_fit:.5f}")
print(f"  b2: formula {count_surface:.4f}, exact modes {count_surface_fit:.4f}")
print(f"  b2 from three scalar waves {count_scalar:.4f}")
print("Sphere C/kB = b t^3 + s t^2 + k t + n + m/t, t = kT R/(hbar c_t):")
print(f"  b = {bulk_coef:.3f}, s = {surface_coef:.3f} (formulas)")
print(f"  k = {linear_coef:.2f}, n = {constant_coef:.2f},"
      f" m = {inverse_coef:.2f} (effective values, truncated fit)")
print(f"  largest relative deviation, t = 2.0 to 3.3: {heat_deviation:.1e}")
print(f"  plain cubic fit, t = 1.0 to 3.3: b = {cubic[0]:.3f},"
      f" s = {cubic[1]:.3f}")
print(f"  shift of that fit by m/t alone: b {leak[0]:+.3f}, s {leak[1]:+.3f}")
print(f"Radius R = {R*1e9:.1f} nm, atomic spacing {spacing*1e9:.2f} nm")
print(f"Number of atoms {volume/spacing**3:.3e}")
print(f"Surface area {area:.4e} m^2, volume {volume:.4e} m^3")
print(f"hbar c_t/(kB R) = {T_unit:.3f} K")
print(f"Lowest mode hbar w/kB = {mode_x[0]*T_unit:.2f} K")
print(f"Debye temperature {debye_T:.0f} K")
print(f"Formal equality of surface and bulk terms at {T_equal:.2f} K")
print(f"C_S/(S T^2) = {per_area:.4e} J K^-3 m^-2")
print("Heat capacities of the whole sphere in kB:")
print("  T(K)     t    exact     bulk  surface  excess/surface  surf/bulk")
for T in (0.5, 2.0, 3.0, 4.0, 5.0, 6.0, 7.0):
    c_exact, c_b, c_s = exact_heat(T/T_unit), bulk_heat(T)/1.0, surface_heat(T)
    print(f"  {T:4.1f} {T/T_unit:5.3f} {c_exact:8.3f} {c_b:8.3f} {c_s:8.3f}"
          f" {(c_exact-c_b)/c_s:15.3f} {c_s/c_b:10.3f}")
T_main = 6.0
print(f"At {T_main:.1f} K: C_S = {kB*surface_heat(T_main):.3e} J/K,"
      f" C_V = {kB*bulk_heat(T_main):.3e} J/K")

main_excess = exact_heat(T_main/T_unit) - bulk_heat(T_main)
assert abs(main_excess/surface_heat(T_main) - 1) < 0.3
assert exact_heat(0.5/T_unit) < 0.1*(bulk_heat(0.5) + surface_heat(0.5))
print("ALL CHECKS PASSED")
```

Output:

```
Cube, scalar waves, kT = 8.0 hbar c/L, heat capacities in kB:
  Neumann sum 789.37, Dirichlet sum 569.73
  bulk term 673.76, surface term +/- 110.20
  half the Neumann-Dirichlet difference 109.82
Transverse speed c_t = 3000 m/s, longitudinal c_l = 5500 m/s
r = (c_t/c_l)^2 = 0.2975
Surface factor F = 3.2520; three scalar waves 2+r = 2.2975
Scalar estimate / F = 0.706
Rayleigh speed / c_t = 0.9256
Rayleigh part of F = 4.6692; bulk waves -1.4172
Sphere modes found up to x = 75: 69194
Smallest root gap 0.1939, scan step 0.0050 (x units)
Lowest x = 2.5011, degeneracy 5
Second x = 2.6448, degeneracy 5
Largest Ritz deviation, 20 lowest modes: 1.2e-05 (x units)
Sphere mode count N = b3 x^3 + b2 x^2 + ..., x = w R/c_t:
  b3: formula 0.15295, exact modes 0.15297
  b2: formula 0.8130, exact modes 0.8114
  b2 from three scalar waves 0.5744
Sphere C/kB = b t^3 + s t^2 + k t + n + m/t, t = kT R/(hbar c_t):
  b = 11.919, s = 11.727 (formulas)
  k = 2.27, n = -5.62, m = 0.93 (effective values, truncated fit)
  largest relative deviation, t = 2.0 to 3.3: 5.6e-04
  plain cubic fit, t = 1.0 to 3.3: b = 11.841, s = 12.357
  shift of that fit by m/t alone: b -0.065, s +0.543
Radius R = 10.0 nm, atomic spacing 0.30 nm
Number of atoms 1.551e+05
Surface area 1.2566e-15 m^2, volume 4.1888e-24 m^3
hbar c_t/(kB R) = 2.291 K
Lowest mode hbar w/kB = 5.73 K
Debye temperature 332 K
Formal equality of surface and bulk terms at 2.25 K
C_S/(S T^2) = 2.4538e-08 J K^-3 m^-2
Heat capacities of the whole sphere in kB:
  T(K)     t    exact     bulk  surface  excess/surface  surf/bulk
   0.5 0.218    0.011    0.124    0.558          -0.202      4.509
   2.0 0.873   14.344    7.925    8.934           0.719      1.127
   3.0 1.309   44.886   26.746   20.101           0.902      0.752
   4.0 1.746   97.949   63.398   35.735           0.967      0.564
   5.0 2.182  179.328  123.825   55.836           0.994      0.451
   6.0 2.618  294.923  213.969   80.403           1.007      0.376
   7.0 3.055  450.663  339.775  109.438           1.013      0.322
At 6.0 K: C_S = 1.110e-21 J/K, C_V = 2.954e-21 J/K
ALL CHECKS PASSED
```
